**Vacancy and hole blocking at a depleted grain boundary**

For Mott-Schottky depletion layers, the resistivity enhancement of doubly charged oxygen vacancies divided by that of holes tends to exp(x)/2 at large x. Here x is e times the barrier potential over kT, and each enhancement is the mean layer resistivity relative to the bulk for the same carrier. The program asserts the layer width and peak field by integrating Poisson's equation, and both enhancements by solving for a drift-diffusion flux. It also asserts the Dawson-function form, the first two correction coefficients, the same leading law for two other barrier profiles, and the ratio with mobile vacancies included in the charge density. For a 0.50 V barrier at 600 K the output gives a ratio of 7659, against 7921 from the simple law. Rough estimates change the ratio by +21 per cent for a core of finite thickness in which both carriers keep their bulk mobility, and by -16 per cent for random acceptor positions when screening at the layer edges is left out. The material inputs are rough values for iron-doped strontium titanate, not measurements of one sample, and every acceptor is assumed to be ionized, although iron can trap holes.

## Numerical verification

```python
"""
Result under test: at a strongly depleted grain boundary with Mott-Schottky
layers, the resistivity enhancement E_z of carriers with charge number z obeys
    E_2 / E_1 = exp(x) D(sqrt(2x)) / (sqrt(2) D(sqrt(x)))  ->  exp(x)/2,
with relative corrections -1/(4x) - 7/(16x^2).
x: e * barrier potential / kT;  D: Dawson function;  z=1 holes, z=2 vacancies.
E_z: mean layer resistivity / bulk resistivity, for the same carrier.
Lengths are in nm, potentials in V and energies in eV, except where a
calculation uses SI or reduced units (tip_length, for example, is in m).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn, airy

# ---------- example inputs (rough typical values, Fe-doped SrTiO3) ----------
temperature = 600.0          # K
barrier = 0.5                # V
acceptors_cm3 = 1e19         # cm^-3
eps_r = 160.0
lattice_nm = 0.39            # nm
core_nm = 0.8                # nm, thickness of the structural core
hole_mobility = 0.3          # cm2/Vs
hole_mass = 1.0              # free-electron masses
holes_bulk_cm3 = 1e15        # cm^-3
gap_eV = 2.9                 # eV
band_states_cm3 = 1e21       # cm^-3, each band
saturation_beta = 7e9        # V m^5/C^3, field = P/eps + beta P^3

kT = const.k * temperature / const.e
x = barrier / kT
eps = eps_r * const.epsilon_0
acceptors = acceptors_cm3 * 1e6
width = np.sqrt(2 * eps * barrier / (const.e * acceptors)) * 1e9
field = 2 * barrier / width                  # V/nm


def enhancement(z, xx):
    a = z * xx
    return np.exp(a) * dawsn(np.sqrt(a)) / np.sqrt(a)


def relative_to_law(xx):
    """(E_2/E_1) / (exp(x)/2), written without large exponentials."""
    return np.sqrt(2) * dawsn(np.sqrt(2 * xx)) / dawsn(np.sqrt(xx))


def scaled_integral(a, power=2):
    """exp(-a) times the integral of exp(a v^power) over 0 < v < 1."""
    cut = max(0.01, 1 - 10 / a)
    f = lambda v: np.exp(a * (v**power - 1))
    return (quad(f, 0, cut, epsabs=1e-14, epsrel=1e-12)[0]
            + quad(f, cut, 1, epsabs=1e-14, epsrel=1e-12)[0])


# ---------- Poisson equation integrated from the layer edge to the core ------
curvature = const.e * acceptors / eps * 1e-18        # V/nm^2
march = solve_ivp(lambda s, y: [y[1], curvature], [0, width], [0, 0],
                  rtol=1e-10, atol=1e-13)
assert abs(march.y[0, -1] / barrier - 1) < 1e-7
assert abs(march.y[1, -1] / field - 1) < 1e-7


# ---------- drift-diffusion flux over the full double layer ------------------
def enhancement_from_flux(z, xx, n):
    """Central-difference steady state, density 1 at left and 0 at right.
    The equation is linear, so this flux gives the small-signal conductance."""
    h = 1.0 / n
    faces = -1 + h * (np.arange(2 * n) + 0.5)
    slope = -2 * z * xx * (1 - np.abs(faces)) * np.sign(faces)
    forward, backward = 1 / h - slope / 2, 1 / h + slope / 2
    bands = np.zeros((3, 2 * n - 1))
    bands[1] = forward[1:] + backward[:-1]
    bands[0, 1:] = -backward[1:-1]
    bands[2, :-1] = -forward[1:-1]
    rhs = np.zeros(2 * n - 1)
    rhs[0] = forward[0]
    density = np.concatenate([[1.0], solve_banded((1, 1), bands, rhs), [0.0]])
    flux = density[n] * forward[n] - density[n + 1] * backward[n]
    return 1 / (2 * flux)


E1, E2 = enhancement(1, x), enhancement(2, x)
ratio, law = E2 / E1, np.exp(x) / 2
flux_coarse = [enhancement_from_flux(z, x, 2000) for z in (1, 2)]
flux_fine = [enhancement_from_flux(z, x, 4000) for z in (1, 2)]
for numeric, formula in zip(flux_fine, (E1, E2)):
    assert abs(numeric / formula - 1) < 5e-4     # second-order mesh error
ratio_flux = flux_fine[1] / flux_fine[0]
mesh_shift = ratio_flux / (flux_coarse[1] / flux_coarse[0]) - 1

# ---------- Dawson form, expansion coefficients, other profiles --------------
for xx in (0.5, 2.0, x, 20.0):
    for z in (1, 2):
        direct = scaled_integral(z * xx) * np.exp(z * xx)
        assert abs(direct / enhancement(z, xx) - 1) < 1e-8
big = 200.0
deviation = 2 * scaled_integral(2 * big) / scaled_integral(big) - 1
first_coefficient = deviation * big
second_coefficient = (deviation + 1 / (4 * big)) * big**2
assert abs(first_coefficient + 0.25) < 0.005
assert abs(second_coefficient + 7 / 16) < 0.02
profile_ratio = {}
for power in (1, 3):
    profile_ratio[power] = (2 * scaled_integral(2 * big, power)
                            / scaled_integral(big, power))
    assert abs(profile_ratio[power] - 1) < 0.005
crossing = brentq(lambda q: relative_to_law(q) - 1, 0.5, 3)
lowest = minimize_scalar(lambda q: relative_to_law(q), bounds=(2, 10),
                         method="bounded")
assert np.all(relative_to_law(np.linspace(crossing + 0.01, 500, 20000)) < 1)
series = 1 - 1 / (4 * x) - 7 / (16 * x**2)
assert abs(relative_to_law(x) - series) < 0.005


# ---------- mobile vacancies kept in the charge density ----------------------
# Length unit sqrt(eps kT/(e^2 N)); integration runs from the tail to the core.
def pb_rhs(s, y):
    return [y[1], -np.expm1(-2 * y[0]), np.expm1(y[0]), np.expm1(2 * y[0])]


def reached_core(s, y):
    return y[0] - x


reached_core.terminal = True
pb = solve_ivp(pb_rhs, [0, 80], [1e-6, np.sqrt(2) * 1e-6, 0, 0],
               events=reached_core, method="DOP853", rtol=1e-10, atol=1e-13)
assert pb.status == 1
pb_hole, pb_vacancy = pb.y_events[0][0][2:]
pb_ratio = pb_vacancy / pb_hole
xs = x - 0.5
assert abs(pb_ratio / law - (1 - 1 / (4 * xs) - 7 / (16 * xs**2))) < 0.01
pb_E1 = pb_hole / np.sqrt(2 * x)     # excess resistance per Mott-Schottky width

# ---------- sizes of neglected effects ---------------------------------------
# Core: same carrier density as at the barrier top, bulk mobility.
thick1, thick2 = width * E1 * np.exp(-x), width * E2 * np.exp(-2 * x)
core_ratio = np.exp(x) * (thick2 + core_nm / 2) / (thick1 + core_nm / 2)

# Random acceptors: unscreened Coulomb sum inside a sphere of one layer width.
coulomb = const.e / (4 * np.pi * eps) * 1e9          # V nm
density_nm3 = acceptors * 1e-27
spread = coulomb * np.sqrt(4 * np.pi * density_nm3 * width)
rng = np.random.default_rng(7)
mean_count = density_nm3 * 4 / 3 * np.pi * width**3
sums = [np.sum(1 / (width * (1 - rng.random(rng.poisson(mean_count)))**(1 / 3)))
        for _ in range(4000)]
assert abs(coulomb * np.std(sums) / spread - 1) < 0.1   # sampling error


def mean_conductance(z):
    f = lambda g: np.exp(-z * spread / kT * g - g * g / 2) / np.sqrt(2 * np.pi)
    return quad(f, -12, 12)[0]


random_factor = mean_conductance(1) / mean_conductance(2)

# Lattice: a chain of hops, each with the potential at its midpoint.
# A plane of sites is assumed exactly at the core; the sign depends on this.
middles = np.arange(0.5 * lattice_nm, width, lattice_nm)
levels = x * (1 - middles / width)**2
lattice_ratio = np.sum(np.exp(2 * levels)) / np.sum(np.exp(levels))

# Dielectric saturation at the peak field, to first order in beta.
polarization = eps * field * 1e9
saturation = 3 * saturation_beta * polarization**2 * eps

# Emission over the top in series with diffusion on both flanks.
# Rough size only: the mean free path implied by these inputs is shorter than
# the lattice step, so the band emission formula is outside its regime.
mass = hole_mass * const.m_e
emission_speed = np.sqrt(const.k * temperature / (2 * np.pi * mass))   # m/s
emission_part = hole_mobility * 1e-4 * field * 1e9 / (2 * emission_speed)

# Coherent transmission of holes through a symmetric linear tip.
force = const.e * field * 1e9
tip_length = (const.hbar**2 / (2 * mass * force))**(1 / 3)
thermal = const.k * temperature / (force * tip_length)


def transmission(energy):
    ai, aip, bi, bip = airy(-energy)
    return 1 / (np.pi**2 * (ai**2 + bi**2) * (aip**2 + bip**2))


def transmission_direct(energy, far=60.0):
    """Schroedinger equation psi'' = -(|s| + energy) psi, integrated leftward."""
    k = np.sqrt(far + energy)
    psi = 1 / np.sqrt(k) + 0j
    state = np.array([psi, (1j * k - 1 / (4 * k**2)) * psi])
    for start, stop in ((far, 0.0), (0.0, -far)):
        run = solve_ivp(lambda s, y: [y[1], -(abs(s) + energy) * y[0]],
                        [start, stop], state, method="DOP853",
                        rtol=1e-9, atol=1e-11)
        state = run.y[:, -1]
    psi, dpsi = state
    incident = np.sqrt(k) / 2 * (psi + (dpsi - psi / (4 * k**2)) / (1j * k))
    return 1 / abs(incident)**2


for energy in (-1.0, 0.5):
    assert abs(transmission_direct(energy) / transmission(energy) - 1) < 0.01
weighted = lambda q: transmission(q) * np.exp(-q / thermal) / thermal
tunnel_factor = (quad(weighted, -x * thermal, 0, limit=200)[0]
                 + quad(weighted, 0, 40 * thermal, limit=200)[0])

# Minority electrons gathered at the positive core, and vacancy site filling.
electrons_bulk = band_states_cm3**2 * np.exp(-gap_eV / kT) / holes_bulk_cm3
electrons_core = electrons_bulk * np.exp(x)
holes_core = holes_bulk_cm3 * np.exp(-x)
site_fraction = acceptors_cm3 / 2 / (3 / (lattice_nm * 1e-7)**3)

# ---------- printed record ---------------------------------------------------
print(f"temperature: {temperature:.0f} K; kT: {kT*1e3:.2f} meV")
print(f"barrier potential: {barrier:.2f} V; x: {x:.3f}")
print(f"acceptor density: {acceptors_cm3:.1e} cm^-3")
print(f"relative permittivity: {eps_r:.0f}")
print(f"depletion width, each side: {width:.2f} nm")
print(f"peak field: {field*10:.3f} MV/cm")
print(f"tip thickness kT/(z e field), holes: {kT/field:.3f} nm")
print(f"tip thickness, vacancies: {kT/field/2:.3f} nm")
print(f"enhancement, holes: {E1:.4e}")
print(f"enhancement, vacancies: {E2:.4e}")
print(f"ratio of enhancements, Dawson form: {ratio:.1f}")
print(f"simple law exp(x)/2: {law:.1f}")
print(f"ratio / simple law: {ratio/law:.5f}; two-term series: {series:.5f}")
print(f"ratio from drift-diffusion flux: {ratio_flux:.1f}")
print(f"shift of that ratio on halving mesh: {mesh_shift*100:.4f} %")
print(f"barrier error from ln(2 ratio): {kT*np.log(ratio/law)*1e3:.2f} mV")
print(f"first coefficient from quadrature, x=200: {first_coefficient:.4f}")
print(f"second coefficient from quadrature, x=200: {second_coefficient:.4f}")
for power in (1, 3):
    print(f"profile power {power}, x=200, ratio/law: {profile_ratio[power]:.5f}")
print(f"ratio equals simple law at x: {crossing:.4f}")
print(f"lowest ratio/law: {lowest.fun:.4f} at x: {lowest.x:.3f}")
for xx in (1, 2, 5, 10, 20):
    print(f"x = {xx}: ratio/law = {relative_to_law(xx):.4f}")
for t in (500.0, 700.0):
    xt = barrier * const.e / (const.k * t)
    rt = enhancement(2, xt) / enhancement(1, xt)
    print(f"{t:.0f} K, same barrier: x = {xt:.3f}, ratio = {rt:.1f}")
print(f"mobile-vacancy tail: ratio {pb_ratio:.1f}, "
      f"change {(pb_ratio/ratio-1)*100:.2f} %")
print(f"mobile-vacancy tail: hole enhancement change {(pb_E1/E1-1)*100:.2f} %")
print(f"core thickness: {core_nm:.1f} nm; ratio with core: {core_ratio:.1f}, "
      f"change {(core_ratio/ratio-1)*100:.1f} %")
print(f"random acceptors: potential spread {spread*1e3:.1f} mV, "
      f"ratio change {(random_factor-1)*100:.1f} %")
print(f"lattice step: {lattice_nm:.2f} nm; "
      f"ratio change {(lattice_ratio/ratio-1)*100:.2f} %")
print(f"saturation coefficient beta: {saturation_beta:.1e} V m^5/C^3")
print(f"permittivity drop at peak field: {saturation*100:.1f} %")
print(f"hole mobility: {hole_mobility:.1f} cm2/Vs; "
      f"hole mass: {hole_mass:.1f} m_e")
print(f"emission / diffusion resistance, holes: {emission_part*100:.2f} %")
print(f"coherent / classical emission, holes: {tunnel_factor:.3f}")
print(f"bulk holes: {holes_bulk_cm3:.1e} cm^-3; gap: {gap_eV:.1f} eV")
print(f"band states, each band: {band_states_cm3:.1e} cm^-3")
print(f"holes at core: {holes_core:.2e} cm^-3")
print(f"electrons at core: {electrons_core:.2e} cm^-3")
print(f"bulk oxygen sites vacant: {site_fraction:.2e}")
print("all assertions hold")
```

Output:

```
temperature: 600 K; kT: 51.70 meV
barrier potential: 0.50 V; x: 9.670
acceptor density: 1.0e+19 cm^-3
relative permittivity: 160
depletion width, each side: 29.74 nm
peak field: 0.336 MV/cm
tip thickness kT/(z e field), holes: 1.537 nm
tip thickness, vacancies: 0.769 nm
enhancement, holes: 8.7104e+02
enhancement, vacancies: 6.6710e+06
ratio of enhancements, Dawson form: 7658.7
simple law exp(x)/2: 7921.1
ratio / simple law: 0.96687; two-term series: 0.96947
ratio from drift-diffusion flux: 7659.2
shift of that ratio on halving mesh: -0.0198 %
barrier error from ln(2 ratio): -1.74 mV
first coefficient from quadrature, x=200: -0.2522
second coefficient from quadrature, x=200: -0.4438
profile power 1, x=200, ratio/law: 1.00000
profile power 3, x=200, ratio/law: 0.99832
ratio equals simple law at x: 1.6215
lowest ratio/law: 0.8889 at x: 3.209
x = 1: ratio/law = 1.1894
x = 2: ratio/law = 0.9417
x = 5: ratio/law = 0.9168
x = 10: ratio/law = 0.9683
x = 20: ratio/law = 0.9862
500 K, same barrier: x = 11.605, ratio = 53366.0
700 K, same barrier: x = 8.289, ratio = 1908.0
mobile-vacancy tail: ratio 7646.9, change -0.15 %
mobile-vacancy tail: hole enhancement change 3.02 %
core thickness: 0.8 nm; ratio with core: 9267.3, change 21.0 %
random acceptors: potential spread 17.4 mV, ratio change -15.6 %
lattice step: 0.39 nm; ratio change -0.78 %
saturation coefficient beta: 7.0e+09 V m^5/C^3
permittivity drop at peak field: 6.8 %
hole mobility: 0.3 cm2/Vs; hole mass: 1.0 m_e
emission / diffusion resistance, holes: 1.33 %
coherent / classical emission, holes: 1.303
bulk holes: 1.0e+15 cm^-3; gap: 2.9 eV
band states, each band: 1.0e+21 cm^-3
holes at core: 6.31e+10 cm^-3
electrons at core: 6.93e+06 cm^-3
bulk oxygen sites vacant: 9.89e-05
all assertions hold
```
